# Reversal barrier of a strain-coupled ferroelectric cell, free and clamped: a program that tests the result

```python
"""
Result under test: a quartic double well with strain coupled to P^2,
    f(P, eta) = -alpha/2 P^2 + beta/4 P^4 - (q.eta) P^2 + 1/2 eta.C.eta,
has its reversal barrier raised by W = 1/2 eta0.C.eta0 when the strain is
held at eta0, the strain of the polar well of the freely deforming cell.

P      polarization (C/m^2)          eta   three normal strains (per cent)
alpha, beta  double-well coefficients at fixed strain
q      strain coupling               C     stiffness (GPa per per-cent^2)
f      energy density (GPa = 1e9 J/m^3), so df/dP is a field in GV/m
The random test models use the same functions with dimensionless numbers.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

Model = namedtuple("Model", "alpha beta q C")
ALL, NONE = [0, 1, 2], []


def energy(P, eta, m):
    return (-m.alpha / 2 * P**2 + m.beta / 4 * P**4
            - (m.q @ eta) * P**2 + 0.5 * eta @ m.C @ eta)


def find_free_well(m):
    """Minimize over polarization and all strains together."""
    r = minimize(lambda x: energy(x[0], x[1:], m), [0.3, 0, 0, 0],
                 jac="3-point", method="BFGS", options={"gtol": 1e-9})
    return abs(r.x[0]), r.x[1:]


def relaxed_energy(P, m, held, free):
    """Energy at fixed P, minimized numerically over the free strains."""
    if not free:
        return energy(P, held, m)

    def trial(x):
        eta = held.copy()
        eta[free] = x
        return energy(P, eta, m)
    return minimize(trial, held[free], jac="3-point", method="BFGS",
                    options={"gtol": 1e-9}).fun


def barrier(m, held, free, P_scale):
    """Top of the energy curve between the wells minus the well energy."""
    def curve(P):
        return relaxed_energy(P, m, held, free)
    well = minimize_scalar(curve, bounds=(0.05 * P_scale, 2 * P_scale),
                           method="bounded", options={"xatol": 1e-8})
    grid = np.linspace(-well.x, well.x, 21)
    values = [curve(P) for P in grid]
    top = int(np.argmax(values))
    assert abs(grid[top]) < 1e-9 * P_scale      # the pass lies at P = 0
    return values[top] - well.fun, well.x


def switching_field(m, held, free, P_well):
    """Largest restoring slope of the energy curve between 0 and the well."""
    h = 1e-3 * P_well

    def slope(P):
        return (relaxed_energy(P + h, m, held, free)
                - relaxed_energy(P - h, m, held, free)) / (2 * h)
    return -minimize_scalar(slope, bounds=(0, P_well), method="bounded").fun


def close(a, b, rtol=1e-6):
    return abs(a - b) <= rtol * max(abs(a), abs(b))


def analyse(m):
    """Numerical barriers and fields, each compared with its formula."""
    P0, eta0 = find_free_well(m)
    S = np.linalg.inv(m.C)
    beta_free = m.beta - 2 * m.q @ S @ m.q
    # rtol 1e-5: a minimum's position is less sharp than its energy
    assert close(P0, np.sqrt(m.alpha / beta_free), 1e-5)
    assert np.allclose(eta0, S @ m.q * m.alpha / beta_free,
                       rtol=1e-4, atol=1e-5)

    W = 0.5 * eta0 @ m.C @ eta0
    U_free, _ = barrier(m, eta0, ALL, P0)
    U_full, P_full = barrier(m, eta0, NONE, P0)
    U_plane, P_plane = barrier(m, eta0, [2], P0)
    U_zero, P_zero = barrier(m, np.zeros(3), NONE, P0)

    assert close(U_free, m.alpha**2 / (4 * beta_free))
    assert close(U_full - U_free, W, 1e-4)          # the main claim
    assert close(U_full / U_free, m.beta / beta_free, 1e-4)
    assert close(P_full, P0, 1e-4) and close(P_plane, P0, 1e-4)
    held = eta0[:2]
    W_plane = 0.5 * held @ np.linalg.inv(S[:2, :2]) @ held
    assert close(U_plane - U_free, W_plane, 1e-4)
    assert W_plane <= W * (1 + 1e-9)
    assert close(U_zero, U_free * beta_free / m.beta)
    assert U_zero < U_free

    coupling = -(m.q @ eta0) * P0**2
    assert close(coupling, -2 * W, 1e-4)

    # rtol 1e-4: finite-difference slope with step 1e-3 of the well
    E_free = switching_field(m, eta0, ALL, P0)
    E_full = switching_field(m, eta0, NONE, P0)
    assert close(E_free, 2 * beta_free * P0**3 / (3 * np.sqrt(3)), 1e-4)
    assert close(E_full, 2 * m.beta * P0**3 / (3 * np.sqrt(3)), 1e-4)
    return dict(P0=P0, eta0=eta0, W=W, coupling=coupling, U_free=U_free,
                U_full=U_full, U_plane=U_plane, U_zero=U_zero,
                P_zero=P_zero, E_free=E_free, E_full=E_full,
                beta_free=beta_free)


# ---- random anisotropic models -------------------------------------------
rng = np.random.default_rng(4)
n_random = 4
for _ in range(n_random):
    B = rng.normal(size=(3, 3))
    C_random = B @ B.T + 2 * np.eye(3)
    q_random = rng.normal(size=3)
    softening = 2 * q_random @ np.linalg.solve(C_random, q_random)
    analyse(Model(rng.uniform(0.5, 2), softening + rng.uniform(0.5, 2),
                  q_random, C_random))


# ---- a non-quartic model with anharmonic elasticity ----------------------
def elastic_general(e):
    return e**2 - 0.1 * e**3


def energy_general(P, e):
    return (-P**2 / 2 + P**4 / 4 + P**6 / 12 - 0.4 * e * P**2
            - 0.1 * e * P**4 + 0.3 * e**2 * P**2 + elastic_general(e))


def relaxed_general(P):
    return minimize_scalar(lambda e: energy_general(P, e), bounds=(-1, 1),
                           method="bounded", options={"xatol": 1e-9})


well_general = minimize_scalar(lambda P: relaxed_general(P).fun,
                               bounds=(0.2, 2), method="bounded",
                               options={"xatol": 1e-8})
e_polar = relaxed_general(well_general.x).x
P_grid = np.linspace(-1.5, 1.5, 301) * well_general.x
clamped_curve = energy_general(P_grid, e_polar)
inside = np.abs(P_grid) <= well_general.x * (1 + 1e-12)
free_top = max(relaxed_general(P).fun for P in P_grid[inside][::5])
free_general = free_top - well_general.fun
clamped_general = clamped_curve[inside].max() - clamped_curve.min()
gain_general = clamped_general - free_general
assert abs(P_grid[inside][np.argmax(clamped_curve[inside])]) < 1e-9
assert close(gain_general, elastic_general(e_polar), 1e-5)

# ---- worked example: rough parameters in the regime of polar HfO2 --------
P_in = 0.50                                  # C/m^2
barrier_in = 0.20                            # eV per 12-atom cell
volume = 0.134                               # nm^3 per 12-atom cell
strain_in = np.array([1.0, -1.0, 1.5])       # per cent; z is the film normal
C11, C12 = 400.0, 120.0                      # GPa
to_eV = 1e9 * volume * 1e-27 / const.e       # GPa -> eV per cell
C = (C12 * np.ones((3, 3)) + (C11 - C12) * np.eye(3)) * 1e-4
q = C @ strain_in / P_in**2
beta_relaxed = 4 * (barrier_in / to_eV) / P_in**4
alpha = beta_relaxed * P_in**2
beta = beta_relaxed + 2 * q @ np.linalg.solve(C, q)
example = Model(alpha, beta, q, C)
r = analyse(example)
assert close(r["P0"], P_in, 1e-5)
assert close(r["U_free"] * to_eV, barrier_in, 1e-5)

# ---- sizes of neglected effects ------------------------------------------
breakdown = 5.0                              # MV/cm, rough
grain = 10.0                                 # nm, edge of a cubic grain
cells = grain**3 / volume
kT = {T: const.k * T / const.e for T in (300, 358)}

shift_nm, n_oxygen, oxygen_mass = 0.03, 4, 16.0   # rough; mass in u
h = 1e-3
curvature = -(energy(h, r["eta0"], example) + energy(-h, r["eta0"], example)
              - 2 * energy(0.0, r["eta0"], example)) / h**2
spring = (curvature * 1e9 * volume * 1e-27
          * (r["P0"] / (shift_nm * 1e-9))**2)
omega = np.sqrt(spring / (n_oxygen * oxygen_mass * const.atomic_mass))
T_cross = const.hbar * omega / (2 * np.pi * const.k)
assert T_cross < 300

third_order_ratio = 10.0                     # |C111|/C11, rough
third_order = (third_order_ratio * C11 / 6
               * np.sum(np.abs(r["eta0"] / 100)**3))

dead_nm, dead_eps, film_nm = 0.5, 30.0, 10.0
depol_stiffness = dead_nm / (const.epsilon_0 * dead_eps * film_nm) * 1e-9
depol = analyse(example._replace(alpha=alpha - depol_stiffness))

# ---- output --------------------------------------------------------------
print("INPUTS (round, rough, HfO2 regime)")
print(f"polarization of the well: {P_in * 100:.1f} uC/cm2")
print(f"free barrier per 12-atom cell: {barrier_in:.3f} eV")
print(f"cell volume: {volume:.3f} nm3")
print("polar strain x, y, z:", *[f"{s:.2f}" for s in strain_in], "%")
print(f"stiffness C11, C12: {C11:.0f}, {C12:.0f} GPa")
print("COEFFICIENTS")
print(f"alpha: {alpha:.4f} 1e9 J m/C2")
print(f"beta at fixed strain: {beta:.4f} 1e9 J m5/C4")
print(f"beta' of the free cell: {r['beta_free']:.4f} 1e9 J m5/C4")
print("coupling q x, y, z (per unit strain):",
      *[f"{100 * v:.2f}" for v in q], "1e9 J m/C2")
print("NUMERICAL RESULTS")
print(f"free well found at: {r['P0'] * 100:.3f} uC/cm2")
print(f"elastic energy density W: {r['W'] * 1000:.2f} MJ/m3")
print(f"elastic energy W per cell: {r['W'] * to_eV:.4f} eV")
print(f"coupling energy in the well: {r['coupling'] * to_eV:.4f} eV/cell")
print(f"barrier, free cell: {r['U_free'] * to_eV:.4f} eV/cell")
print(f"barrier, all strains held: {r['U_full'] * to_eV:.4f} eV/cell")
print(f"rise, all held: {(r['U_full'] - r['U_free']) * to_eV:.4f} eV/cell")
print(f"barrier ratio clamped/free: {r['U_full'] / r['U_free']:.4f}")
print(f"barrier, x and y held: {r['U_plane'] * to_eV:.4f} eV/cell")
print(f"rise, x, y held: {(r['U_plane'] - r['U_free']) * to_eV:.4f} eV/cell")
print(f"barrier, held at zero strain: {r['U_zero'] * to_eV:.4f} eV/cell")
print(f"well, held at zero strain: {r['P_zero'] * 100:.2f} uC/cm2")
print(f"uniform switching field, free: {r['E_free'] * 10:.2f} MV/cm")
print(f"uniform switching field, clamped: {r['E_full'] * 10:.2f} MV/cm")
print("NON-QUARTIC TEST (dimensionless)")
print(f"polar strain: {e_polar:.5f}")
print(f"free and clamped barrier: {free_general:.6f}, {clamped_general:.6f}")
print(f"rise: {gain_general:.6f}")
print(f"elastic energy at P = 0: {elastic_general(e_polar):.6f}")
print("NEGLECTED EFFECTS")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print(f"free switching field/breakdown: {r['E_free']*10/breakdown:.2f}")
print(f"clamped switching field/breakdown: {r['E_full']*10/breakdown:.2f}")
print(f"cells in a {grain:.0f} nm cubic grain: {cells:.0f}")
print(f"coherent free barrier of grain: {cells*r['U_free']*to_eV:.0f} eV")
for T, value in kT.items():
    print(f"kT at {T} K: {value:.4f} eV; W/kT per cell: "
          f"{r['W'] * to_eV / value:.2f}")
print(f"assumed shift of {n_oxygen} O atoms from P=0: {shift_nm:.3f} nm")
print(f"tunnelling crossover, one clamped cell: {T_cross:.0f} K")
print(f"assumed |C111|/C11: {third_order_ratio:.0f}")
print(f"third-order elastic energy/W: {100 * third_order / r['W']:.1f} %")
print(f"dead layer, film: {dead_nm:.1f}, {film_nm:.1f} nm; "
      f"layer permittivity: {dead_eps:.0f}")
print(f"depolarizing field at P0: {depol_stiffness*r['P0']*10:.2f} MV/cm")
print(f"well with dead layer: {depol['P0'] * 100:.2f} uC/cm2")
print(f"free barrier with dead layer: {depol['U_free']*to_eV:.4f} eV/cell")
print(f"clamped barrier, dead layer: {depol['U_full']*to_eV:.4f} eV/cell")
print(f"W with dead layer: {depol['W'] * to_eV:.4f} eV/cell")
print(f"random models passed: {n_random}")
print("OK")
```

It prints:

```
INPUTS (round, rough, HfO2 regime)
polarization of the well: 50.0 uC/cm2
free barrier per 12-atom cell: 0.200 eV
cell volume: 0.134 nm3
polar strain x, y, z: 1.00 -1.00 1.50 %
stiffness C11, C12: 400, 120 GPa
COEFFICIENTS
alpha: 3.8261 1e9 J m/C2
beta at fixed strain: 19.9764 1e9 J m5/C4
beta' of the free cell: 15.3044 1e9 J m5/C4
coupling q x, y, z (per unit strain): 18.40 -4.00 24.00 1e9 J m/C2
NUMERICAL RESULTS
free well found at: 50.000 uC/cm2
elastic energy density W: 73.00 MJ/m3
elastic energy W per cell: 0.0611 eV
coupling energy in the well: -0.1221 eV/cell
barrier, free cell: 0.2000 eV/cell
barrier, all strains held: 0.2611 eV/cell
rise, all held: 0.0611 eV/cell
barrier ratio clamped/free: 1.3053
barrier, x and y held: 0.2234 eV/cell
rise, x, y held: 0.0234 eV/cell
barrier, held at zero strain: 0.1532 eV/cell
well, held at zero strain: 43.76 uC/cm2
uniform switching field, free: 7.36 MV/cm
uniform switching field, clamped: 9.61 MV/cm
NON-QUARTIC TEST (dimensionless)
polar strain: 0.16306
free and clamped barrier: 0.227724, 0.253879
rise: 0.026155
elastic energy at P = 0: 0.026155
NEGLECTED EFFECTS
rough breakdown field: 5.0 MV/cm
free switching field/breakdown: 1.47
clamped switching field/breakdown: 1.92
cells in a 10 nm cubic grain: 7463
coherent free barrier of grain: 1493 eV
kT at 300 K: 0.0259 eV; W/kT per cell: 2.36
kT at 358 K: 0.0309 eV; W/kT per cell: 1.98
assumed shift of 4 O atoms from P=0: 0.030 nm
tunnelling crossover, one clamped cell: 51 K
assumed |C111|/C11: 10
third-order elastic energy/W: 4.9 %
dead layer, film: 0.5, 10.0 nm; layer permittivity: 30
depolarizing field at P0: 0.94 MV/cm
well with dead layer: 48.75 uC/cm2
free barrier with dead layer: 0.1808 eV/cell
clamped barrier, dead layer: 0.2360 eV/cell
W with dead layer: 0.0552 eV/cell
random models passed: 4
OK
```
